# Thomas-Fermi electron accumulation in strontium titanate with a cubic dielectric response

A strontium titanate crystal fills the half-space \(x>0\), where \(x\) is the depth below its surface. Positive charge just outside the surface attracts \(N\) electrons per unit area into the crystal, and they form an accumulation layer. The task is to find how the electron density \(n(x)\) falls with depth, and where the answer can be trusted.

SI units are used in the formulas, with \(e>0\) the elementary charge. The displacement \(D\) and the field \(E=-d\phi/dx\) are positive along \(+x\), into the crystal. The bulk is undoped, so \(\phi\), \(D\) and \(n\) vanish at great depth.

At low temperature this crystal is close to a ferroelectric instability. Its polarization \(P\) then has a weak linear restoring force, and a cubic one takes over at moderate polarization. A Landau free-energy density \(P^2/(2\epsilon)+\beta P^4/4-EP\), minimized over \(P\), gives \(E=P/\epsilon+\beta P^3\). Because \(\epsilon_0E\ll P\) here, \(P\) may be replaced by \(D=\epsilon_0E+P\). Parts (a) to (d) keep the cubic term alone,
\[
E=\beta D^3 ,
\]
and part (e) restores the linear one.

## (a) Electrons and field

**Question.** Treat the electrons as a degenerate gas in three ellipsoidal bands, each with masses \(m_l,m_l,m_h\) along its axes. Relate \(n\) to \(\phi\), and write the equations that determine \(\phi\) and \(D\).

**Solution.** In the Thomas-Fermi approximation each thin slice of the layer is filled like a uniform gas. In equilibrium the electrochemical potential is the same everywhere. In the empty bulk it lies at the band edge, which we take as zero energy. At depth \(x\) the band edge is at \(-e\phi(x)\), so the local Fermi energy is \(e\phi(x)\).

The occupied states of one band fill an ellipsoid in wave-vector space with semi-axes \(k_i=\sqrt{2m_ie\phi}/\hbar\). Its volume is
\[
\frac{4\pi}{3}k_1k_2k_3=\frac{4\pi}{3}\left(\frac{2m_de\phi}{\hbar^2}\right)^{3/2},\qquad m_d=(m_l^2m_h)^{1/3}.
\]
Dividing by \((2\pi)^3\) and multiplying by 2 for spin and 3 for the bands gives
\[
n=K\phi^{3/2},\qquad K=\frac1{\pi^2}\left(\frac{2m_de}{\hbar^2}\right)^{3/2}.
\]
The orientation of the ellipsoids drops out of this local relation.

The charge density is \(-en\), so Gauss's law and the dielectric law give
\[
\frac{dD}{dx}=-eK\phi^{3/2},\qquad \frac{d\phi}{dx}=-\beta D^3. \tag{1}
\]
Integrating Gauss's law from the surface to the bulk, where \(D=0\), gives the surface value \(D(0)=eN\equiv\sigma\).

## (b) A first integral

**Question.** Eliminate \(x\) to find \(D\) as a function of \(\phi\). What does the relation mean mechanically, and what is the surface potential \(\phi_0\)?

**Solution.** Both quantities decrease steadily with depth, so \(D\) can be regarded as a function of \(\phi\). Dividing the equations (1),
\[
\frac{dD}{d\phi}=\frac{eK\phi^{3/2}}{\beta D^3}
\quad\Longrightarrow\quad
\beta D^3\,dD=eK\phi^{3/2}\,d\phi .
\]
Integration from the bulk, where both variables vanish, leaves no constant:
\[
\frac{\beta D^4}{4}=\frac25\,eK\phi^{5/2}. \tag{2}
\]

The right side is \(\tfrac25n(e\phi)\). A degenerate parabolic gas has mean energy \(\tfrac35e\phi\) per electron and a pressure equal to two thirds of its energy density, which is the same \(\tfrac25ne\phi\). The left side is \(\int E\,dD\). Equation (2) is therefore a force balance: the field pulls the electrons towards the surface with force density \(-enE=E\,dD/dx\), and the pressure gradient holds them up.

At the surface \(D=\sigma\), and (2) gives
\[
\phi_0^{5/2}=\frac{5\beta\sigma^4}{8eK},\qquad
\phi_0=\left(\frac{5\beta\sigma^4}{8eK}\right)^{2/5}. \tag{3}
\]

## (c) The profile

**Question.** Integrate once more to find \(\phi(x)\) and \(n(x)\). Express the density through \(N\) and a single length \(d\).

**Solution.** Equation (2) says that \(D\propto\phi^{5/8}\). With the surface values as reference, \(D=\sigma(\phi/\phi_0)^{5/8}\). The second equation in (1) becomes
\[
\frac{d\phi}{dx}=-\beta\sigma^3\left(\frac{\phi}{\phi_0}\right)^{15/8}.
\]
Let \(f=\phi/\phi_0\). Then \(f^{-15/8}df=-(\beta\sigma^3/\phi_0)\,dx\). The integral of the left side is \(-\tfrac87f^{-7/8}\), and \(f(0)=1\), so
\[
f^{-7/8}=1+\frac{7\beta\sigma^3}{8\phi_0}\,x\equiv1+\frac xd,\qquad d=\frac{8\phi_0}{7\beta\sigma^3}. \tag{4}
\]
Hence \(\phi=\phi_0(1+x/d)^{-8/7}\). Raising this to the power \(3/2\) gives the density exponent \(-\tfrac87\cdot\tfrac32=-\tfrac{12}7\).

For the prefactor \(n_0=K\phi_0^{3/2}\), equation (3) gives \(K\phi_0^{5/2}=5\beta\sigma^4/(8e)\), so \(n_0=5\beta\sigma^4/(8e\phi_0)\). Inserting \(\phi_0=7\beta\sigma^3d/8\) from (4) reduces this to \(n_0=5\sigma/(7ed)=5N/(7d)\). The result is
\[
\boxed{\,n(x)=\frac{5N}{7d}\left(1+\frac xd\right)^{-12/7}\,} \tag{5}
\]
The density falls as the shifted depth \(x+d\) to the power \(-12/7\). Substituting (3) into (4) gives the shift in terms of the inputs:
\[
d=\frac87\left(\frac5{8eK}\right)^{2/5}\beta^{-3/5}\sigma^{-7/5}. \tag{6}
\]
Here the power of \(\beta\) is \(\tfrac25-1=-\tfrac35\), and that of \(\sigma\) is \(\tfrac85-3=-\tfrac75\). More surface charge makes the layer thinner.

## (d) Where the charge sits

**Question.** What fraction of the electrons lies deeper than \(x\)? Is there a mean depth? What does the density far from the surface retain of \(N\)?

**Solution.** By Gauss's law the number of electrons per area beyond \(x\) is \(D(x)/e\). Since \(D\propto\phi^{5/8}\), the fraction is
\[
\frac{D(x)}{\sigma}=\left(1+\frac xd\right)^{-5/7}. \tag{7}
\]
It tends to zero, so the total charge is finite. Half of the charge lies within \(x=(2^{7/5}-1)d\approx1.64\,d\). The mean depth is the integral of (7) over all \(x\). It grows as \(x^{2/7}\) with the upper limit and diverges, so the purely cubic model has no mean depth.

For \(x\gg d\), equation (5) becomes \(n\to\tfrac57N\,d^{5/7}x^{-12/7}\). By (6), \(d^{5/7}\propto\sigma^{-1}\), which cancels the factor \(N\). The far density is independent of the surface charge, and added electrons settle mainly near the surface.

This has a useful consequence. Suppose that (1) fails close to the surface but holds further in, with the same bulk condition. Equation (2) then still holds in the inner region, and so does the integration of part (c). The profile there is again a constant times \((x+d')^{-12/7}\), with the same constant and another shift \(d'\).

## (e) The linear term

**Question.** Restore \(E=D/\epsilon+\beta D^3\). How far does the power law reach, what replaces it, and how does the exponent change in between?

**Solution.** The two terms are equal at
\[
D_c=(\epsilon\beta)^{-1/2}.
\]
Setting \(D=D_c\) in (7) estimates the depth of the crossover from the cubic profile:
\[
x_c=d\left[\left(\frac{\sigma}{D_c}\right)^{7/5}-1\right]. \tag{8}
\]
The cubic regime exists if \(\sigma>D_c\), and it is wide if \(\sigma\gg D_c\).

The division of part (b) works as before, with \(E\,dD=eK\phi^{3/2}d\phi\), and gives
\[
\frac{D^2}{2\epsilon}+\frac{\beta D^4}4=\frac25eK\phi^{5/2}. \tag{9}
\]
Far beyond the crossover the linear terms dominate. Then \(D\propto\phi^{5/4}\) and \(d\phi/dx\propto-\phi^{5/4}\), so \(\phi^{-1/4}\) grows linearly with depth. It follows that \(\phi\) falls as the fourth power of a shifted depth and \(n\) as the sixth. In the fully degenerate, zero-temperature model this steep tail gives the layer a finite mean depth; part (h) returns to this at finite temperature.

To follow the exponent in between, a measure is needed that does not require knowing the shift. If \(n\propto(x+b)^{-p}\), then \(n/|dn/dx|=(x+b)/p\), whose slope is \(1/p\). We take this slope as the definition of a local exponent \(p\). Since \(n\propto\phi^{3/2}\), we have \(n/|dn/dx|=2\phi/(3E)\). Differentiating with \(d\phi/dx=-E\),
\[
\frac1p=\frac23(s-1),\qquad s=\frac{d\ln E}{d\ln\phi}.
\]
Let \(w=(D_c/D)^2\), so that \(dw/d\ln D=-2w\). The field is \(E=\beta D^3(1+w)\), and the left side of (9) is \(\tfrac14\beta D^4(1+2w)\), which is proportional to \(\phi^{5/2}\). Therefore
\[
\frac{d\ln E}{d\ln D}=3-\frac{2w}{1+w}=\frac{3+w}{1+w},
\]
\[
\frac52\,\frac{d\ln\phi}{d\ln D}=4-\frac{4w}{1+2w}=\frac{4(1+w)}{1+2w}.
\]
The ratio is \(s=\dfrac{5(3+w)(1+2w)}{8(1+w)^2}\). Subtracting 1 leaves the numerator \(5(3+7w+2w^2)-8(1+2w+w^2)=7+19w+2w^2\), and
\[
p=\frac{12(1+w)^2}{7+19w+2w^2}. \tag{10}
\]
The limits are \(12/7\) for \(w\to0\) and 6 for \(w\to\infty\), but the passage between them is not monotonic. Setting the derivative of (10) to zero gives \(2(7+19w+2w^2)=(1+w)(19+4w)\), or \(15w=5\). At \(w=1/3\) the exponent has its minimum, \(96/61\approx1.57\). Setting \(p=12/7\) gives \(5w^2=5w\), so \(p\) returns to \(12/7\) at \(w=1\), where \(D=D_c\). Throughout \(D>D_c\) the local exponent thus stays between 1.57 and 1.71, and beyond \(D_c\) it climbs to 6.

## (f) When is a local gas allowed?

**Question.** The Thomas-Fermi picture needs an electron wavelength that changes little over its own length. Where in the layer is this best satisfied?

**Solution.** An electron at the Fermi energy moving along \(x\) with mass \(m\) has wave number \(k=\sqrt{2me\phi}/\hbar\). The condition is \(|d(1/k)/dx|\ll1\). In the cubic region \(\phi\propto(x+d)^{-8/7}\), so \(1/k\propto(x+d)^{4/7}\) and
\[
\left|\frac{d}{dx}\frac1k\right|=\frac47\,\frac1{k(x+d)},\qquad k(x+d)\propto(x+d)^{3/7}.
\]
The approximation is poorest at the surface and improves with depth. In the linear tail the trend reverses: \(\phi\) falls as the fourth power of depth, \(k\) as the second, and their product with depth decreases. The local picture therefore fails again if the tail is followed far enough.

Equation (6) adds a warning. At the surface \(k\propto\phi_0^{1/2}\propto\sigma^{4/5}\), so \(kd\propto\sigma^{-3/5}\). A larger surface charge widens the cubic region relative to \(d\), although by (8) its depth \(x_c\) approaches a fixed limit. It also makes the local picture worse at the surface.

## (g) A layer with \(10^{14}\) electrons per cm²

**Question.** Evaluate the layer at 4 K for \(\beta=8\times10^9\ \mathrm{V\,m^5/C^3}\), relative permittivity 20000, and masses of 0.7 and 7 electron masses. These are rough typical values for strontium titanate. Compare the cubic formula with the solution that includes the linear term.

**Solution.** The mass per band is \(m_d=(0.7^2\cdot7)^{1/3}=1.51\) electron masses, which gives \(K=2.52\times10^{28}\ \mathrm{m^{-3}V^{-3/2}}\). The surface displacement is \(\sigma=0.160\ \mathrm{C/m^2}\), or 16.0 uC/cm2. The surface field is \(\beta\sigma^3=3.29\times10^7\) V/m, or 0.33 MV/cm. Equations (3), (4) and (5) give
\[
\phi_0=\left(\frac{2.64\times10^7}{3.23\times10^{10}}\right)^{2/5}\mathrm V=0.058\ \mathrm V,
\]
\[
d=\frac{8\times0.0581}{7\times3.29\times10^7}\ \mathrm m=2.02\ \mathrm{nm},
\]
\[
n_0=\frac{5\times10^{18}}{7\times2.02\times10^{-9}}\ \mathrm{m^{-3}}=3.5\times10^{20}\ \mathrm{cm^{-3}}.
\]
By (7), 72% of the electrons lie within 10 nm.

As a test, equations (1) were also integrated numerically for these inputs, with the surface potential adjusted until \(\phi\) and \(D\) died out together. Neither (2) nor the power law was assumed. The slope of \(n/|dn/dx|\) between 1 and 20 nm gave an exponent of 1.7143, against \(12/7=1.7143\), and a shift of 2.019 nm. Doubling \(\sigma\) changed the shift with the power \(-1.400\), as (6) requires.

The crossover displacement is \(D_c=2.66\) uC/cm2, so \(\sigma/D_c=6.03\), and (8) gives \(x_c=2.02\,(6.03^{7/5}-1)=23\) nm. The solution with both dielectric terms compares with the cubic formula as follows.

| Depth (nm) | Cubic (cm⁻³) | Both terms (cm⁻³) | Local \(p\) |
|---|---|---|---|
| 0 | 3.54e20 | 3.65e20 | 1.68 |
| 10 | 1.66e19 | 1.83e19 | 1.58 |
| 20 | 5.89e18 | 6.83e18 | 1.86 |
| 50 | 1.35e18 | 1.40e18 | 4.19 |
| 100 | 4.25e17 | 2.48e17 | 5.84 |

The exponent first dips, as (10) predicts. At 20 nm it already exceeds \(12/7\), so by part (e) the displacement there is below \(D_c\): the true crossover, at about 16 nm, comes well before the estimate of 23 nm. Up to 20 nm the cubic formula is low by at most 14% at the listed depths, relative to the fuller solution. The near agreement at 50 nm arises because the two curves cross between 50 and 100 nm. It is not a sign that the cubic law holds there: the local exponent is 4.19 instead of \(12/7\).

## (h) What the model leaves out

**Question.** Which neglected effects matter most for these numbers, and how does the model stand beside real layers?

**Solution.** The largest correction that can be sized reliably here is the wave nature of the electrons. At the surface \(k(x+d)\) is 2.1 for the light mass and 6.6 for the heavy one; at 20 nm the values are 5.8 and 18. To size the effect, Schrödinger levels were computed in the cubic Thomas-Fermi potential, held fixed, with a hard wall at \(x=0\). Relative to Thomas-Fermi, the number of electrons changes by about \(-44\%\) between 0 and 5 nm, and by no more than about 2% between 5 and 10 nm and between 10 and 20 nm. The density peaks at about 1 nm instead of at the wall.

This estimate is not self-consistent, because the fixed potential holds too few electrons to balance \(\sigma\). Made self-consistent, the well deepens to about 80 meV and recovers most of the missing charge: the loss between 0 and 5 nm shrinks to about 6%. The charge is pushed inwards, so the windows from 5 to 10 nm and from 10 to 20 nm gain about 15% and 10%, and the shift further in drops from 2.0 to about 1.2 nm. The fixed potential thus overstates the loss near the surface and understates the change deeper down. The shape of the density near the wall would still differ from (5). Equation (5) should therefore not be used for the density in the first few nanometres. By the argument of part (d), the power law can survive further in with a changed shift.

The remaining effects are smaller in these estimates, except exchange, whose size is not settled:

- **Band splitting.** Spin-orbit coupling separates one band from the others by roughly 30 meV. The local Fermi energy falls to this value at 1.6 nm, so deeper down about two bands remain. A crude version keeps two bands of unchanged mass throughout; with \(\sigma\) fixed it raises the density at 20 nm by 9% and leaves the exponent unchanged. The coupling also mixes the orbitals, however. The two low bands are lighter near their bottom, and \(n\) rises with \(\phi\) as a local power of about 1.6 to 1.75 instead of \(3/2\). With this mixing the density between 5 and 20 nm differs from (5) by about \(-4\%\) to \(+4\%\), and the profile is no longer an exact power law.
- **Polarization gradients.** For a rough gradient coefficient of \(10^{-10}\ \mathrm{V\,m^3/C}\), the extra field is 15% of the cubic field at the surface and 4% at 20 nm.
- **Exchange.** With the lattice screening of a uniform static field, the exchange shift at the surface is about 4 meV, against a Fermi energy of 58 meV. This is a low estimate, because the lattice cannot fully follow fast electrons. With electronic screening alone, at a relative permittivity of about 5, the same formula gives more than 100 meV. This upper estimate exceeds the Fermi energy, and by more at depth, because it scales as \(n^{1/3}\) while the Fermi energy scales as \(n^{2/3}\): at 20 nm it is about 37 meV against 4 meV. The true shift is expected between these limits, and the model does not settle its size.
- **Temperature.** At \(x_c\) the Fermi energy is 3.3 meV and the thermal energy 0.34 meV. In the same potential this raises the density there by 1.4%; once the potential readjusts, the net change is about \(-1\%\). Much deeper the gas is no longer degenerate: by \(n=K\phi^{3/2}\), the density with both terms at 100 nm corresponds to a Fermi energy of only about 0.5 meV, comparable with the thermal energy. Beyond this depth the steep tail of part (e) gives way at 4 K to a Boltzmann tail with \(n\propto x^{-2}\) and \(D\propto1/x\), so in an empty bulk the mean depth again diverges, now logarithmically.
- **Tunnelling between bands.** The band bending is about 2% of the gap of roughly 3.2 eV, so the valence band of the bulk stays far below the conduction band at the surface. This bending gives no interband tunnelling.

Set beside real structures, \(10^{14}\) electrons per cm² is a high charge. A silicon dioxide gate would need a field of 46 MV/cm to induce it, well above its rough breakdown field of 10 MV/cm. The example therefore suits a layer charged by a polar overlayer or an electrolyte, not by an ordinary oxide gate. The low temperature is equally essential. Near room temperature the relative permittivity is roughly 300. With \(\beta\) held fixed, \(D_c\) rises by the factor \(\sqrt{20000/300}\approx8\) to about 22 uC/cm2. This exceeds \(\sigma\), and the cubic regime is gone. Real crystals may also contain donors, such as oxygen vacancies. The empty-bulk condition requires their density to be well below the layer density of about \(5\times10^{18}\ \mathrm{cm^{-3}}\) near \(x_c\); otherwise the profile levels off at the donor density before the crossover is reached.

For this example, then, and leaving the uncertain exchange aside, the \(-12/7\) law is a rough description between about 5 and 20 nm. The density can exceed formula (5) by some 30% there, since the linear term raises it and the wave nature of the electrons shortens the shift, which raises it further; the band splitting changes it by a few per cent in either direction. The remaining values are in the numerical output.

## Numbers as computed

```
Input beta: 8.00e+09 V m^5/C^3; relative permittivity: 20000
Input masses: light 0.7, heavy 7.0 electron masses
Input sheet density: 1.00e+14 cm^-2; T: 4.0 K
Density-of-states mass per band: 1.508 electron masses
K: 2.523e+22 cm^-3 V^-1.5
K from counted states / formula: 1.0004
Surface displacement: 16.02 uC/cm2
Surface field: 0.329 MV/cm
Surface band bending, formula: 58.137 meV
Surface band bending, shooting: 58.137 meV
Shift d, formula: 2.0194 nm; shooting: 2.0194 nm
Exponent from shooting: 1.71428; 12/7 = 1.71429
Largest relative density error, 0 to 40 nm: 1.2e-05
Power of sigma in d, shooting: -1.4000
Surface density: 3.537e+20 cm^-3
Charge fraction within 10 nm: 0.720
Charge fraction within 100 nm: 0.939
Depth nm | n cubic cm^-3 | n linear+cubic cm^-3 | local exponent
    0 | 3.537e+20 | 3.653e+20 | 1.684
    2 | 1.087e+20 | 1.126e+20 | 1.643
    5 | 4.179e+19 | 4.421e+19 | 1.593
   10 | 1.662e+19 | 1.829e+19 | 1.581
   20 | 5.888e+18 | 6.833e+18 | 1.862
   50 | 1.349e+18 | 1.404e+18 | 4.191
  100 | 4.250e+17 | 2.481e+17 | 5.841
Band bending with linear term: 59.396 meV
Exponent far beyond crossover: 6.0000
Crossover displacement D_c: 2.657 uC/cm2
Crossover depth x_c, cubic profile: 22.97 nm
At x_c: Fermi energy 3.280 meV, density 4.74e+18 cm^-3
Thermal energy: 0.345 meV
Density at 4 K / at 0 K, same potential, at x_c: 1.0138
Window nm | Thomas-Fermi cm^-2 | quantum cm^-2 | deviation %
0-5 | 5.893e+13 | 3.279e+13 | -44.4
5-10 | 1.310e+13 | 1.294e+13 | -1.2
10-20 | 9.819e+12 | 9.966e+12 | 1.5
Depth of quantum density maximum: 0.95 nm
k(x+d) at 0 nm: light 2.09, heavy 6.60
k(x+d) at 20 nm: light 5.81, heavy 18.37
Rough band splitting: 30 meV, equals Fermi energy at 1.58 nm
Density at 20 nm, two bands / three bands: 1.092
Rough gradient coefficient: 1.0e-10 V m^3/C
Gradient field / cubic field: 0.146 at 0 nm, 0.037 at 20 nm
Differential relative permittivity at surface: 181.7
Exchange shift, uniform-field screening: 3.83 meV
eps0*E/D at surface: 1.82e-03
Rough gap 3.2 eV; band bending / gap: 0.0182
Field needed in SiO2 gate: 46.4 MV/cm; rough breakdown 10 MV/cm
```
